# The atomic Sternheimer factor R for a penetrating valence electron: a numerical check

```python
"""Sternheimer atomic factor R = R_D + R_E for K 4p (Hartree units), t = C^2_0/r^3.
Tests: angular coefficients vs sphere quadrature; B constant vs diagonalization;
hydrogenic 1s->d closed form; radial formulas vs 3D finite differences in pyscf
(uncoupled direct/exchange, coupled SCF); core-core cancellation; basis convergence."""
import numpy as np, sympy as sp
from functools import lru_cache
from math import factorial, gamma, pi, sqrt
from scipy.linalg import eigh
from scipy.special import lpmv
from scipy.constants import physical_constants as pc
from sympy.physics.wigner import wigner_3j, wigner_6j, clebsch_gordan
from pyscf import gto, scf, lib
lib.num_threads(1); scf.hf.MUTE_CHKFILE = True

# ---------- derived angular coefficients ----------
@lru_cache(None)
def red(a, k, b):
    return (-1)**a*sp.sqrt((2*a+1)*(2*b+1))*wigner_3j(a, k, b, 0, 0, 0)
@lru_cache(None)
def Ysym(la, l1, l2, lc, k):
    p = red(la, k, l1)*red(l1, 2, l2)*red(l2, k, lc)
    return p if p == 0 else (-1)**k*wigner_6j(la, lc, 2, l2, l1, k)*p/red(la, 2, lc)
Yc = lru_cache(None)(lambda *a: float(Ysym(*a)))
Dc = lru_cache(None)(lambda l, lp: float(sp.Rational(4, 5)*red(lp, 2, l)**2))
Xhf = lru_cache(None)(lambda l, k, lc: float((2*lc+1)*wigner_3j(l, k, lc, 0, 0, 0)**2))

# ---------- the same from sphere quadrature ----------
xg, wg = np.polynomial.legendre.leggauss(20)
def theta(l, m):
    a = abs(m)
    t = sqrt((2*l+1)/(4*pi)*factorial(l-a)/factorial(l+a))*lpmv(a, l, xg)
    return t*(-1)**a if m < 0 else t
@lru_cache(None)
def gq(l1, m1, k, q, l2, m2):
    if m1 != q+m2 or abs(m1) > l1 or abs(m2) > l2 or abs(q) > k: return 0.0
    return 2*pi*sqrt(4*pi/(2*k+1))*float(np.sum(wg*theta(l1, m1)*theta(k, q)*theta(l2, m2)))
for l, lp in [(0, 2), (1, 1), (1, 3), (2, 0), (2, 2), (2, 4)]:
    lhs = sum(gq(lp, m, 2, 0, l, m)*theta(lp, m)*theta(l, m) for m in range(-min(l, lp), min(l, lp)+1))
    assert np.allclose(lhs, Dc(l, lp)*5/4/(4*pi)*(1.5*xg**2-0.5), atol=1e-12)
for la, lc in [(1, 1), (2, 2), (2, 0), (3, 1)]:
    for l1 in range(4):
        for l2 in range(4):
            for k in range(5):
                for m in range(lc+1):
                    s = sum((-1)**abs(n-m)*gq(la, m, k, m-n, l1, n)*gq(l1, n, 2, 0, l2, n)
                            * gq(l2, n, k, n-m, lc, m) for n in range(-3, 4))
                    assert abs(s-Yc(la, l1, l2, lc, k)*gq(la, m, 2, 0, lc, m)) < 1e-12
print("p valence electron, angular coefficients (dimensionless):")
for l, lp in [(0, 2), (1, 1), (1, 3)]:
    xs = {k: sp.nsimplify(2*Ysym(1, lp, l, 1, k)) for k in range(5) if Yc(1, lp, l, 1, k)}
    print(f"  {'spdf'[l]}->{'spdf'[lp]}: D = {sp.Rational(4,5)*red(lp,2,l)**2}, X_k = {xs}")

# ---------- B constant: diagonalize h_Q (Q = <r^-3> = 1) vs Casimir formula ----------
hf = sp.Rational(1, 2); I = 3*hf
for l, j in [(1, 3*hf), (2, 3*hf), (2, 5*hf)]:
    mj = [j-n for n in range(int(2*j)+1)]; mi = [I-n for n in range(4)]
    cg = {(m, s): float(clebsch_gordan(l, hf, j, m-s, s, m)) if abs(m-s) <= l else 0.0
          for m in mj for s in (hf, -hf)}
    Hq = 0
    for q in range(-2, 3):
        Qn = np.array([[float((-1)**(I-a)*wigner_3j(I, 2, I, -a, q, b)/wigner_3j(I, 2, I, -I, 0, I))/2
                        for b in mi] for a in mi])
        Ce = np.array([[sum(cg[a, s]*cg[b, s]*gq(l, int(a-s), 2, -q, l, int(b-s)) for s in (hf, -hf))
                        for b in mj] for a in mj])
        Hq = Hq-(-1)**abs(q)*np.kron(Qn, Ce)
    lev = []
    for F in range(int(abs(I-j)), int(I+j)+1):
        K = F*(F+1)-I*(I+1)-j*(j+1)
        lev += [float((2*j-1)/(2*j+2)*(K*(K+1)*3/4-I*(I+1)*j*(j+1))/(2*I*(2*I-1)*j*(2*j-1)))]*(2*F+1)
    assert np.allclose(np.linalg.eigvalsh(Hq), sorted(lev), atol=1e-12)

# ---------- radial machinery: log grid, y_k by Euler-Maclaurin cumulative sums ----------
h = 0.0125; r = np.exp(np.arange(np.log(1e-6), np.log(90.0), h)); wt = h*r
RP = {k: r**k for k in range(-6, 7)}
def cum(f):
    g = np.zeros(f.shape[:-1]+(f.shape[-1]+4,)); g[..., 2:-2] = f
    a, b = g[..., 4:]-g[..., :-4], g[..., 3:-1]-g[..., 1:-3]
    return h*(np.cumsum(f, -1)-0.5*f-(8*b-a)/144+(a-2*b)/1440)
def yk(rho, k):
    return cum(rho*RP[k+1])*RP[-k-1]+RP[k]*cum((rho*RP[-k])[..., ::-1])[..., ::-1]

def build(Z, ex, nc, interact=True):
    """Closed-shell radial Hartree-Fock in a Gaussian basis; all eigenfunctions, l = 0..3."""
    P, S, H, X = {}, {}, {}, {}
    for l, a in ex.items():
        p = a[:, None]+a[None, :]; s = gamma(l+1.5)/(2*p**(l+1.5)); N = np.diag(s)**-0.5
        NN = np.outer(N, N); S[l] = NN*s
        H[l] = (2*l+3)*np.outer(a, a)/p*S[l]-Z*NN*gamma(l+1)/(2*p**(l+1))
        P[l] = N[:, None]*RP[l+1]*np.exp(-np.outer(a, r*r))
        e, U = eigh(S[l]); X[l] = U/np.sqrt(e)
    def fock(l, core):
        vj = sum(2*(2*lc+1)*yk(u*u, 0) for lc, u in core)
        F = H[l]+(P[l]*vj*wt)@P[l].T
        for lc, u in core:
            for k in range(abs(l-lc), l+lc+1, 2):
                F = F-Xhf(l, k, lc)*(P[l]*u*wt)@yk(P[l]*u, k).T
        return (F+F.T)/2
    F = dict(H)
    if interact:
        scr = (Z-1)*(1-1/(1+0.536*r*Z**(1/3)/0.8853)**2)/r      # screened starting guess
        F = {l: H[l]+(P[l]*scr*wt)@P[l].T for l in nc}; Fs, Es = [], []
        for it in range(60):
            C = {l: eigh(F[l], S[l])[1][:, :nc[l]] for l in nc}
            core = [(l, u) for l in nc for u in C[l].T@P[l]]
            Fn = {l: fock(l, core) for l in nc}
            com = [X[l].T@Fn[l]@C[l]@C[l].T@S[l]@X[l] for l in nc]
            err = np.concatenate([(c-c.T).ravel() for c in com])
            if abs(err).max() < 1e-7: break
            Fs = (Fs+[Fn])[-8:]; Es = (Es+[err])[-8:]; n = len(Es)
            B = -np.ones((n+1, n+1)); G = np.array(Es)@np.array(Es).T
            B[:n, :n] = G/G.diagonal().max(); B[n, n] = 0
            c = np.linalg.lstsq(B, np.r_[np.zeros(n), -1.0], rcond=1e-14)[0][:n]
            F = {l: sum(ci*f[l] for ci, f in zip(c, Fs)) for l in nc}
        assert abs(err).max() < 1e-5
        F = {l: fock(l, core) for l in ex}
    eps, orb, E = {}, {}, 0.0
    for l in ex:
        eps[l], C = eigh(F[l], S[l]); orb[l] = C.T@P[l]
        for n in range(nc.get(l, 0)): E += (2*l+1)*(eps[l][n]+C[:, n]@H[l]@C[:, n])
    return dict(eps=eps, orb=orb, nc=nc, E=E)

def induced(ch, W, VD, u, lu, la):
    """direct and exchange parts of the induced operator acting on u, per channel"""
    out = []
    for (lb, n, lp, ub), w, vd in zip(ch, W, VD):
        ex = np.zeros_like(r)
        for k in range(5):
            if Yc(la, lp, lb, lu, k): ex += Yc(la, lp, lb, lu, k)*w*yk(ub*u, k)
            if Yc(la, lb, lp, lu, k): ex += Yc(la, lb, lp, lu, k)*ub*yk(w*u, k)
        out.append((-vd*u, ex))
    return out

def sternheimer(at, coupled, self_only=False):
    nc, eps, orb = at['nc'], at['eps'], at['orb']
    ch = [(l, n, lp, orb[l][n]) for l in nc for n in range(nc[l]) for lp in ([2] if l == 0 else [1, 3])]
    def solve(c, src):
        l, n, lp, u = c; idx = np.arange(len(eps[lp]))
        keep = (idx != n) if (self_only and lp == l) else (idx >= nc.get(lp, 0))
        O = orb[lp][keep]
        return (O@(src*wt)/(eps[lp][keep]-eps[l][n]))@O
    W = [solve(c, c[3]*RP[-3]) for c in ch]
    pot = lambda W: [Dc(c[0], c[2])*yk(c[3]*w, 2) for c, w in zip(ch, W)]
    if coupled:
        for it in range(150):
            VD = pot(W)
            Wn = [solve(c, c[3]*RP[-3]+sum(a+b for a, b in induced(ch, W, VD, c[3], c[0], c[2]))) for c in ch]
            d = max(abs(np.sum((a-b)**2*wt))**0.5 for a, b in zip(W, Wn))
            W = [0.2*a+0.8*b for a, b in zip(W, Wn)]
            if d < 1e-8: break
        assert d < 1e-8
    VD = pot(W); v = orb[1][nc.get(1, 0)]; r3 = np.sum(v*v*RP[-3]*wt)
    t = induced(ch, W, VD, v, 1, 1)
    return dict(RD=np.array([-np.sum(v*a*wt)/r3 for a, b in t]), RE=np.array([-np.sum(v*b*wt)/r3 for a, b in t]),
                r3=r3, gam=RP[3]*sum(VD), v=v, name=[f"{n+l+1}{'sp'[l]}->{'spdf'[lp]}" for l, n, lp, u in ch],
                ginf=sum(Dc(c[0], c[2])*np.sum(c[3]*w*r*r*wt) for c, w in zip(ch, W)))
tot = lambda s: s['RD'].sum()+s['RE'].sum()
even = lambda a0, b, n: a0*b**np.arange(n)
big = {l: even(0.003, 2.0, 28) for l in range(4)}

# ---------- hydrogenic 1s^2 core, 2p valence, chosen Z = 3 ----------
x, Zs = sp.symbols('x Z', positive=True); u0 = x*sp.exp(-Zs*x); w0 = u0*(1/(3*x)+Zs/9)
assert sp.simplify(-sp.diff(w0, x, 2)/2+3*w0/x**2-Zs*w0/x+Zs**2*w0/2-u0/x**3) == 0
Z = 3; u = 2*Z**1.5*r*np.exp(-Z*r); w = u*(1/(3*r)+Z/9); v = Z**2.5/sqrt(24)*r*r*np.exp(-Z*r/2)
RDa = 0.8*np.sum(v*v*yk(u*w, 2)*wt)/(Z**3/24); REa = -2/3*np.sum(v*w*yk(u*v, 1)*wt)/(Z**3/24)
hy = sternheimer(build(Z, big, {0: 1}, interact=False), False)
assert abs(hy['ginf']*3*Z/2-1) < 2e-3 and abs(hy['RD'][0]/RDa-1) < 2e-3 and abs(hy['RE'][0]/REa-1) < 2e-3
print(f"hydrogenic Z=3: gamma_inf exact {2/(3*Z):.5f}, basis {hy['ginf']:.5f}")
print(f"hydrogenic Z=3, 2p: R_D {RDa:.5f}, R_E {REa:.5f}, R {RDa+REa:.5f}")

# ---------- K+ core: radial formulas vs pyscf finite differences, same small basis ----------
small = {0: even(0.05, 3.2, 12), 1: even(0.006, 3.2, 10), 2: even(0.3, 3.5, 5), 3: even(0.5, 3.0, 3)}
NC = {0: 3, 1: 2}; ats = build(19, small, NC); su, sc = sternheimer(ats, False), sternheimer(ats, True)
mol = gto.M(atom='K 0 0 0', charge=1, verbose=0, unit='Bohr',
            basis={'K': [[l, [float(a), 1.0]] for l in small for a in small[l]]})
with mol.with_rinv_origin((0, 0, 0)):
    A, Bm = mol.intor('int1e_ipiprinv', comp=9), mol.intor('int1e_iprinvip', comp=9)
M = [A[i]+A[i].T+Bm[i]+Bm[i].T for i in (0, 4, 8)]   # second derivatives of 1/r
T = 0.5*(M[2]-sum(M)/3)                              # P2/r^3
rr = mol.intor('int1e_rr').reshape(9, mol.nao, mol.nao); Q2 = rr[8]-0.5*(rr[0]+rr[4])
S = mol.intor('int1e_ovlp'); h0 = scf.hf.get_hcore(mol)
def run(lam, dm=None, eri=None):
    mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-10; mf.conv_tol_grad = 2e-9
    mf.max_cycle = 80; mf.get_hcore = lambda *a: h0+lam*T; mf._eri = eri
    mf.kernel(dm); assert mf.converged
    D = mf.make_rdm1(); return mf, D, h0+lam*T+mf.get_veff(mol, D)
mf0, D0, F0 = run(0.0)
assert abs(mf0.e_tot-ats['E']) < 1e-6
lam = 1e-4; occ = [eigh(F0+s*lam*T, S)[1][:, :9] for s in (1, -1)]
d1 = (occ[0]@occ[0].T-occ[1]@occ[1].T)/lam           # d(density)/d(lambda), frozen Fock
vj, vk = mf0.get_jk(mol, d1)
assert abs(-np.sum(d1*Q2)/su['ginf']-1) < 1e-4
for ax, ang in (('x', -0.2), ('z', 0.4)):
    idx = [i for i, a in enumerate(mol.ao_labels(fmt=False)) if a[2].endswith('p') and a[3] == ax]
    cv = np.zeros(mol.nao); cv[idx] = eigh(F0[np.ix_(idx, idx)], S[np.ix_(idx, idx)])[1][:, 2]
    t0 = cv@T@cv; RDp, REp = -cv@vj@cv/t0, 0.5*cv@vk@cv/t0
    assert abs(t0/(ang*su['r3'])-1) < 1e-5
    assert abs(RDp-su['RD'].sum()) < 2e-5 and abs(REp-su['RE'].sum()) < 2e-5
lam = 5e-4; ev, qm = [], []
for s in (1, -1):                                     # full SCF in the field, follow 4p_z
    m_, D_, F_ = run(s*lam, D0, mf0._eri); e_, C_ = eigh(F_, S)
    ev.append(e_[np.argmax(abs(cv@S@C_))]); qm.append(np.sum(D_*Q2))
Rff = 1-(ev[0]-ev[1])/(2*lam)/t0; gff = -(qm[0]-qm[1])/(2*lam)
assert abs(Rff-tot(sc)) < 2e-4 and abs(gff/sc['ginf']-1) < 5e-4
print("small-basis check, radial formula / pyscf finite difference:")
print(f"  E(K+) {ats['E']:.6f} / {mf0.e_tot:.6f} hartree")
print(f"  uncoupled R_D {su['RD'].sum():.5f} / {RDp:.5f}, R_E {su['RE'].sum():.5f} / {REp:.5f}")
print(f"  coupled R {tot(sc):.5f} / {Rff:.5f}, gamma_inf {sc['ginf']:.4f} / {gff:.4f}")

# ---------- worked example, large basis ----------
at = build(19, big, NC); U, Cp = sternheimer(at, False), sternheimer(at, True)
alt = sternheimer(at, False, self_only=True)
assert abs(alt['RD'].sum()-U['RD'].sum()) < 1e-7 and abs(alt['RE'].sum()-U['RE'].sum()) < 1e-7
at2 = build(19, {l: even(0.003, 2.3, 24) for l in range(4)}, NC)
dU, dC = tot(sternheimer(at2, False))-tot(U), tot(sternheimer(at2, True))-tot(Cp)
assert abs(dU) < 5e-3 and abs(dC) < 5e-3
print("K 4p, 28 exponents 0.003*2^n bohr^-2 for each l = 0..3:")
print(f"  E(K+) {at['E']:.4f} hartree")
print("  eps 1s,2s,3s (hartree):", *[f"{e:.4f}" for e in at['eps'][0][:3]])
print("  eps 2p,3p,4p (hartree):", *[f"{e:.4f}" for e in at['eps'][1][:3]])
print(f"  <r^-3>_4p HF {U['r3']:.4f} bohr^-3, <r>_4p {np.sum(U['v']**2*r*wt):.3f} bohr")
cw = cum(U['v']**2*RP[-2])/U['r3']
print("  share of <r^-3> inside r = 0.2, 0.5, 1, 2 bohr:", *[f"{np.interp(a, r, cw):.3f}" for a in (0.2, 0.5, 1, 2)])
print("  channel | uncoupled R_D R_E | coupled R_D R_E")
for i, nme in enumerate(U['name']):
    print(f"  {nme} | {U['RD'][i]:+.4f} {U['RE'][i]:+.4f} | {Cp['RD'][i]:+.4f} {Cp['RE'][i]:+.4f}")
print(f"  sum   | {U['RD'].sum():+.4f} {U['RE'].sum():+.4f} | {Cp['RD'].sum():+.4f} {Cp['RE'].sum():+.4f}")
print(f"  R uncoupled {tot(U):+.4f}, R coupled {tot(Cp):+.4f}")
print(f"  change of R with basis ratio 2.3 (24 exponents): {dU:+.5f}, {dC:+.5f}")
print(f"  gamma_inf uncoupled {U['ginf']:.3f}, coupled {Cp['ginf']:.3f}")
for a in (0.05, 0.2, 0.5, 1.0, 2.0, 5.0):
    print(f"  gamma(r={a} bohr): uncoupled {np.interp(a, r, U['gam']):+.4f}, coupled {np.interp(a, r, Cp['gam']):+.4f}")
MHz = pc['hartree-hertz relationship'][0]/1e6; barn = 1e-28/pc['Bohr radius'][0]**2
Bc = 2.8
print(f"1 hartree = {MHz:.6e} MHz, 1 barn = {barn:.6e} bohr^2, product {MHz*barn:.3f} MHz")
print(f"chosen B = {Bc} MHz = {Bc/MHz:.4e} hartree, j = 3/2, (2j-1)/(2j+2) = 0.4")
for lab, R in (("uncoupled direct only", U['RD'].sum()), ("uncoupled", tot(U)), ("coupled", tot(Cp))):
    print(f"1/(1-R), {lab}: {1/(1-R):.4f}")
for lab, r3 in (("HF", U['r3']), ("chosen", 0.42)):
    Q0 = Bc/MHz/(0.4*r3)
    print(f"<r^-3> {lab} = {r3:.4f} bohr^-3: Q0 = {Q0:.4e} bohr^2 = {Q0/barn:.4f} barn")
    print(f"  Q direct only {Q0/barn/(1-U['RD'].sum()):.4f}, uncoupled {Q0/barn/(1-tot(U)):.4f},"
          f" coupled {Q0/barn/(1-tot(Cp)):.4f} barn")
    print(f"  B/Q: bare {0.4*r3*MHz*barn:.2f}, coupled {0.4*r3*(1-tot(Cp))*MHz*barn:.2f} MHz/barn")
print("ALL CHECKS PASSED")
```

It prints:

```
p valence electron, angular coefficients (dimensionless):
  s->d: D = 4/5, X_k = {1: 2/3}
  p->p: D = 24/25, X_k = {0: 2, 2: 2/25}
  p->f: D = 36/25, X_k = {2: 18/25}
hydrogenic Z=3: gamma_inf exact 0.22222, basis 0.22222
hydrogenic Z=3, 2p: R_D 0.11175, R_E -0.07912, R 0.03263
small-basis check, radial formula / pyscf finite difference:
  E(K+) -598.820474 / -598.820473 hartree
  uncoupled R_D -0.25034 / -0.25034, R_E -0.24516 / -0.24516
  coupled R -0.72483 / -0.72485, gamma_inf -18.5600 / -18.5601
K 4p, 28 exponents 0.003*2^n bohr^-2 for each l = 0..3:
  E(K+) -599.0172 hartree
  eps 1s,2s,3s (hartree): -133.7522 -14.7081 -1.9638
  eps 2p,3p,4p (hartree): -11.7382 -1.1705 -0.0956
  <r^-3>_4p HF 0.2428 bohr^-3, <r>_4p 7.118 bohr
  share of <r^-3> inside r = 0.2, 0.5, 1, 2 bohr: 0.840 0.935 0.964 0.975
  channel | uncoupled R_D R_E | coupled R_D R_E
  1s->d | +0.0187 -0.0119 | +0.0190 -0.0122
  2s->d | +0.0078 -0.0006 | +0.0061 -0.0003
  3s->d | +0.0074 -0.0016 | +0.0151 -0.0056
  2p->p | -0.0322 -0.0611 | -0.0366 -0.0682
  2p->f | +0.0135 -0.0027 | +0.0127 -0.0026
  3p->p | -0.2563 -0.1753 | -0.3936 -0.2577
  3p->f | +0.0119 -0.0015 | +0.0162 -0.0017
  sum   | -0.2293 -0.2547 | -0.3611 -0.3483
  R uncoupled -0.4840, R coupled -0.7094
  change of R with basis ratio 2.3 (24 exponents): -0.00003, -0.00003
  gamma_inf uncoupled -12.191, coupled -18.820
  gamma(r=0.05 bohr): uncoupled +0.0070, coupled +0.0071
  gamma(r=0.2 bohr): uncoupled +0.1216, coupled +0.1312
  gamma(r=0.5 bohr): uncoupled -0.0046, coupled +0.0029
  gamma(r=1.0 bohr): uncoupled +0.7118, coupled +1.3665
  gamma(r=2.0 bohr): uncoupled -4.9671, coupled -6.6977
  gamma(r=5.0 bohr): uncoupled -12.1606, coupled -18.7626
1 hartree = 6.579684e+09 MHz, 1 barn = 3.571065e-08 bohr^2, product 234.965 MHz
chosen B = 2.8 MHz = 4.2555e-10 hartree, j = 3/2, (2j-1)/(2j+2) = 0.4
1/(1-R), uncoupled direct only: 0.8135
1/(1-R), uncoupled: 0.6738
1/(1-R), coupled: 0.5850
<r^-3> HF = 0.2428 bohr^-3: Q0 = 4.3811e-09 bohr^2 = 0.1227 barn
  Q direct only 0.0998, uncoupled 0.0827, coupled 0.0718 barn
  B/Q: bare 22.82, coupled 39.01 MHz/barn
<r^-3> chosen = 0.4200 bohr^-3: Q0 = 2.5330e-09 bohr^2 = 0.0709 barn
  Q direct only 0.0577, uncoupled 0.0478, coupled 0.0415 barn
  B/Q: bare 39.47, coupled 67.48 MHz/barn
ALL CHECKS PASSED
```
